# How a diatomic projectile can quadruple the recoil in soft nuclear collisions

**Why can a diatomic projectile lose more energy to nuclei than two separated atoms of the same velocity, and when does it do so?**

## Mechanism: momenta add before they are squared

A fast atom passing a target atom at some distance gives it a short sideways push. Suppose that the push delivers the momentum $\mathbf P$ to a free target atom of mass $M$ at rest. The recoil energy is $P^2/2M$. A second, independent projectile atom that does the same to another resting target brings the total to $2P^2/2M$.

If the two projectile atoms are bound together, both may pass the same target atom before it has moved appreciably. It then receives $2\mathbf P$, and its energy is

$$\frac{(2P)^2}{2M}=4\,\frac{P^2}{2M}.$$

The recoil energy is four times that from one atom, and twice the sum for two separated atoms. "Coherent" here means that two classical impulses act on one target and add as vectors. No quantum interference is involved.

For unequal impulses,

$$T=\frac{|\mathbf P_1+\mathbf P_2|^2}{2M}=T_1+T_2+\frac{\mathbf P_1\cdot\mathbf P_2}{M},\qquad T_i=\frac{P_i^2}{2M}.$$

The last term is the whole molecular effect in this model, and it can have either sign. Relative to separated atoms,

$$\frac{T}{T_1+T_2}=1+\frac{2\,\mathbf P_1\cdot\mathbf P_2}{P_1^2+P_2^2}\le 2,$$

because $|\mathbf P_1-\mathbf P_2|^2\ge0$ gives $2\mathbf P_1\cdot\mathbf P_2\le P_1^2+P_2^2$. Equality needs $\mathbf P_1=\mathbf P_2$. A target midway between two atoms flying abreast is pushed equally from both sides and keeps almost no energy.

## Which projectile atom pays?

Let the atoms fly in file, one behind the other. The trailing atom delivers the same push as the leading one, yet the target gains more energy from it. To see where this energy comes from, let $\mathbf F_i$ be the force of projectile atom $i$ on the target, $\mathbf v_i$ the velocity of that atom and $\mathbf u$ that of the target. The reaction force $-\mathbf F_i$ takes energy from the projectile at the rate $\mathbf F_i\cdot\mathbf v_i$. The potential energy $V_i$ depends on the relative position, so $dV_i/dt=-\mathbf F_i\cdot(\mathbf u-\mathbf v_i)$. Since $V_i$ vanishes before and after the passage, integration gives

$$\int\mathbf F_i\cdot\mathbf v_i\,dt=\int\mathbf F_i\cdot\mathbf u\,dt .$$

Each atom therefore loses the work that its force does on the target. The first push raises the target speed from 0 to $P/M$ and costs $T_1$. The second raises it from $P/M$ to $2P/M$ and costs $4T_1-T_1=3T_1$. If the pushes are equal and simultaneous, each atom loses $2T_1$.

The trailing atom pays through a larger loss of forward momentum. Take equal masses and let $x$ be the direction of the push. Relative to the moving target, the trailing atom has the velocity $\mathbf w=v\hat{\mathbf z}-(P/M)\hat{\mathbf x}$. An elastic collision that transfers momentum $\mathbf q$ preserves the length of the relative momentum $\mu\mathbf w$, with $\mu=M/2$:

$$|\mu\mathbf w-\mathbf q|^2=|\mu\mathbf w|^2\quad\Rightarrow\quad \mathbf q\cdot\mathbf w=\frac{q^2}{2\mu}=\frac{q^2}{M}.$$

To leading order $q_x=P$ and $q^2=P^2$, so $q_zv-P^2/M=P^2/M$, or $q_zv=2P^2/M$. The projectile loses $q_zv$ of forward energy, gains $P^2/2M$ of sideways energy, and so loses $3P^2/2M$ net. For a resting target the term $P^2/M$ on the left is absent, and the net loss is $P^2/2M$.

## The impulse of a screened atom

From here on, projectile and target atoms are all silicon, with equal mass $M$, and $E=Mv^2/2$ is the energy of one projectile atom. The repulsion is modelled by the ZBL universal potential,

$$V(r)=\frac Ar\sum_{i=1}^4c_ie^{-\kappa_ir},\qquad A=\frac{Z^2e^2}{4\pi\varepsilon_0},\qquad \kappa_i=\frac{\beta_i}{a},$$

with $a=0.8854\,a_0/(2Z^{0.23})$, $a_0$ the Bohr radius and $Z=14$. The constants are $c_i=0.18175,\ 0.50986,\ 0.28022,\ 0.02817$ and $\beta_i=3.19980,\ 0.94229,\ 0.40290,\ 0.20162$. This gives $A=282.23$ eV nm and $a=0.01277$ nm. The slowest exponential decays over $1/\kappa_4=0.063$ nm.

In a soft collision the projectile path is nearly straight. With impact parameter $b$ and $dt=dz/v$, the forward force before closest approach cancels that after it, to first order. The sideways impulse is

$$P(b)=-\frac1v\frac{d}{db}\int_{-\infty}^{\infty}V\!\left(\sqrt{b^2+z^2}\right)dz.$$

Put $z=b\sinh t$. Then $r=b\cosh t$ and $dz=r\,dt$, so that

$$\int_{-\infty}^{\infty}\frac{e^{-\kappa r}}r\,dz=\int_{-\infty}^{\infty}e^{-\kappa b\cosh t}\,dt=2K_0(\kappa b),$$

which is the integral definition of the modified Bessel function $K_0$. With $K_0'=-K_1$,

$$P(b)=\frac{2A}{v}G(b),\qquad G(b)=\sum_ic_i\kappa_iK_1(\kappa_ib),$$

$$T_1=\frac{P^2}{2M}=\frac{2A^2G^2}{Mv^2}=\frac{A^2G(b)^2}{E}.$$

## Is a large distance enough?

For a bare Coulomb force, $\kappa K_1(\kappa b)\to1/b$ as $\kappa\to0$, and $G=1/b$ because the $c_i$ add up to 1. Let two atoms fly abreast, a distance $s$ apart, and place the target on their line at distance $b$ from the centre. The impulses are proportional to $1/(b\mp s/2)$, and

$$\frac{T}{T_1+T_2}=1+\frac{b^2-s^2/4}{b^2+s^2/4}.$$

This tends to 2 for $b\gg s$. At $b=3s$ it is $1+35/37=1.946$, so distance alone suffices.

Screening changes that. If $s$ is well above the decay length, the nearer atom dominates the impulse on a target on this line, however far away the target is. With $s=0.225$ nm and the ZBL potential, the same geometry gives a ratio of 1.048. The condition for coherence in all directions around the molecule is therefore that $s$, the bond length projected on the plane normal to the velocity, be small against both $b$ and the decay length. A molecule aligned with its velocity has $s=0$ and meets this condition for every target.

## How still must the target stay?

An aligned molecule of bond length $d$ delivers its two pushes a time $d/v$ apart. After the first push the target moves at $u=P/M$, and $T_1/E=u^2/v^2$. It has therefore shifted outward by

$$\delta=\frac{ud}{v}=d\sqrt{\frac{T_1}{E}}$$

when the trailing atom passes. No extra offset arises at this order, since the first push is symmetric in time about closest approach. The second impulse belongs to the impact parameter $b+\delta$, so

$$\frac{T}{T_1}\simeq\left[1+\frac{G(b+\delta)}{G(b)}\right]^2 .$$

For $\delta$ small against the distance over which $G$ varies, this tends to 4. For close collisions it fails to, because the target has left the path before the trailing atom arrives. The bare Coulomb form locates the change: $T_1=A^2/(Eb^2)$ gives $\delta=Ad/(Eb)$, which equals $b$ at

$$b_{\rm k}=\sqrt{\frac{Ad}{E}} .$$

Inside roughly this radius, the leading atom knocks the target out of the way.

Binding to the lattice could also spoil the addition. If the target oscillates at angular frequency $\omega$, its velocity at the second push is $(P_1/M)\cos(\omega d/v)$ for parallel pushes. The second push adds its own $P_2^2/2M$ plus $P_2$ times that velocity, so the cross term is multiplied by $\cos(\omega d/v)$.

## One soft collision in numbers

Take a 2 MeV Si$_2$ ion in silicon, with 1 MeV per atom, $v=2.625\times10^6$ m/s and a rough bond length of 0.225 nm. The molecule is aligned with its velocity and passes a target at $b=0.030$ nm, where $G=10.622$ nm$^{-1}$. The impulse formula gives

$$T_1=\frac{(282.23\times10.622)^2}{10^6}\ \text{eV}=8.99\ \text{eV}.$$

Numerical integration of Newton's equations, without the straight-path assumption, gives 8.93 eV. The same method applied to two projectile atoms and one target, with no force between the projectile atoms, gives:

- two separated atoms, summed over two targets: 17.9 eV;
- the aligned molecule, on one target: 34.15 eV.

The ratio to a single atom is 3.82 instead of 4. The shift accounts for the difference: $\delta=0.225\sqrt{8.93\times10^{-6}}=0.00067$ nm, and the shift formula also gives 3.82. The leading atom loses 8.9 eV and the trailing atom 25.2 eV. At 10 MeV per atom and the same $b$, the target moves less, the ratio rises to 3.98, and the trailing atom pays 2.98 single-atom losses.

A rough threshold for displacing a silicon atom from its site is 15 eV. One atom passing at this distance does not reach it, and neither do two separated atoms, since their 17.9 eV is shared by two recoils. The aligned molecule exceeds it in one recoil.

The binding correction is negligible here. A rough upper lattice frequency of 15 THz and the delay $d/v=0.086$ fs give $\omega d/v=0.0081$, which lowers the cross term by 0.003 %.

## Does the total nuclear stopping rise too?

The trajectories for the aligned molecule at 1 MeV per atom show how the factor depends on distance:

| $b$ (nm) | $T_1$ (eV) | $T/T_1$ |
|---|---|---|
| 0.003 | 7096 | 1.14 |
| 0.010 | 362 | 2.53 |
| 0.030 | 8.93 | 3.82 |
| 0.060 | 0.32 | 3.98 |

Separated atoms would give 2 in the last column. At $b=0.003$ nm the shift estimate is $0.225\sqrt{0.0071}=0.019$ nm, six times $b$, so the trailing atom finds the target far from its path. The scale $b_{\rm k}$ is 0.0080 nm.

The stopping cross section $S=2\pi\int T\,b\,db$ weighs these collisions for randomly placed targets. For single atoms, $T$ was computed from the classical scattering angle $\theta$. Equal masses exchange the momentum $2\mu v\sin(\theta/2)=Mv\sin(\theta/2)$, hence $T=E\sin^2(\theta/2)$. For the molecule, $T$ came from the trajectories. Numerical integration over $b$ gives, in eV nm$^2$:

| Range | Two separated atoms | Aligned Si$_2$ | Ratio |
|---|---|---|---|
| $b<0.02$ nm | 3.198 | 2.084 | 0.65 |
| $b>0.02$ nm | 0.099 | 0.186 | 1.88 |
| all | 3.296 | 2.269 | 0.69 |

The soft collisions show nearly the full doubling over separated atoms, but they carry only 3 % of the single-atom stopping. The hard collisions lose more than the soft ones gain. In this model the aligned molecule therefore loses about 31 % less energy to nuclei in total, although it gives distant targets nearly twice as much.

## Can any geometry raise the total?

With $\mathbf s$ the transverse separation, and with impulses that leave the target in place, the sum over targets is $S_{\rm pair}=2S_1+X(s)$, where $S_1$ is the single-atom cross section and

$$X(s)=\frac1M\int\mathbf P(\mathbf b)\cdot\mathbf P(\mathbf b-\mathbf s)\,d^2b .$$

The impulse is a gradient, $\mathbf P=-\nabla\Phi$ with $\Phi=(2A/v)\sum_ic_iK_0(\kappa_ib)$. In two dimensions $(-\nabla^2+\kappa^2)K_0(\kappa b)=2\pi\delta^2(\mathbf b)$, so the Fourier transform of $K_0(\kappa b)$ is $2\pi/(k^2+\kappa^2)$. The two gradients supply a factor $k^2$, and the angular integral of $e^{i\mathbf k\cdot\mathbf s}$ supplies $2\pi J_0(ks)$:

$$X=\frac{8\pi A^2}{Mv^2}\sum_{ij}c_ic_jL_{ij},\qquad L_{ij}=\int_0^\infty\frac{k^3J_0(ks)\,dk}{(k^2+\kappa_i^2)(k^2+\kappa_j^2)} .$$

The prefactor equals $4\pi A^2/E$. Partial fractions,

$$\frac{k^2}{(k^2+\kappa_i^2)(k^2+\kappa_j^2)}=\frac{1}{\kappa_i^2-\kappa_j^2}\left[\frac{\kappa_i^2}{k^2+\kappa_i^2}-\frac{\kappa_j^2}{k^2+\kappa_j^2}\right],$$

and the inverse transform $\int_0^\infty kJ_0(ks)\,dk/(k^2+\kappa^2)=K_0(\kappa s)$ give

$$L_{ij}=\frac{\kappa_i^2K_0(\kappa_is)-\kappa_j^2K_0(\kappa_js)}{\kappa_i^2-\kappa_j^2},\qquad L_{ii}=K_0(\kappa_is)-\frac{\kappa_is}{2}K_1(\kappa_is).$$

The second form is the limit $\kappa_j\to\kappa_i$, that is, the derivative of $\kappa^2K_0(\kappa s)$ with respect to $\kappa^2$.

At small $s$, $X$ is positive and grows as $\ln(1/s)$. It cannot stay positive everywhere: integrating over all $\mathbf s$ gives $|\int\mathbf P\,d^2b|^2/M$, which is zero because impulses in opposite directions cancel. Targets between the atoms then outweigh those outside. For silicon the sign changes at $s=0.034$ nm. Relative to $2S_1=3.296$ eV nm$^2$ at 1 MeV per atom, the formula gives a change of $+2.1$ % at $s=0.02$ nm, $-0.3$ % at 0.05 nm and $-0.007$ % at 0.225 nm.

So the total can rise when two atoms pass abreast at a very small separation. A real Si$_2$ has $s=0.02$ nm only when strongly tilted towards its velocity, and then one atom trails by almost the whole bond length. When one atom trails, the formula requires at least $s\gg b_{\rm k}$, and 0.02 nm is only 2.5 times $b_{\rm k}$. The figure of 2.1 % therefore does not apply to that molecule.

A tilted molecule can nevertheless gain, by another route. In the Coulomb form, the leading atom pushes a target from $b$ to about $b+b_{\rm k}^2/b$, which is never less than $2b_{\rm k}=0.016$ nm. Screening weakens the push and lowers this minimum to about 0.014 nm. Displaced targets crowd just outside the minimum distance. A trailing atom offset by about as much meets more targets at close range than it would in undisturbed matter, so the total can rise above that of separated atoms. In this model the gain is confined to a narrow range of tilts. It is about 40 % near $s=0.014$ nm, under 10 % at 0.02 nm, and gone by 0.05 nm.

For random bond directions, averaging $X(d\sin\theta)$, with $\theta$ now the angle between bond and velocity, gives $-0.006$ %. This figure is only a rough estimate, because nearly aligned molecules violate the formula. The fraction of directions with $s<0.02$ nm is about $s^2/2d^2=0.4$ %. Even if all of these had the aligned loss of 31 %, they would contribute only about $-0.1$ %. The average effect is smaller still. Targets pushed aside by the leading atom are moved, not removed, so the losses of nearly aligned molecules are largely offset by the gains of slightly tilted ones.

## How does this compare with a real implant?

An energy of 1 MeV per atom belongs to deep implants. At the much lower energies of shallow doping, $b_{\rm k}\propto E^{-1/2}$ is larger and the aligned molecule clears more targets from its path. The result depends strongly on alignment: for random directions the total change falls from $-31$ % to the small estimate above.

The molecule also comes apart. Let both atoms carry a charge $qe$, with $q=4$ as a rough, unscreened value. This is somewhat above the mean charge of about 3 that empirical formulas give at this speed, and the time below scales as $1/q$. Energy conservation for their separation $r$ reads $\tfrac12\mu\dot r^2=(q^2e^2/4\pi\varepsilon_0)(1/d-1/r)$. Substituting $r=d(1+y^2)$, the time for the bond length to double is

$$t=\sqrt{\frac{4\pi\varepsilon_0\,\mu d^3}{2q^2e^2}}\;2\int_0^1\sqrt{1+y^2}\,dy\approx14\ \text{fs},$$

where twice the integral equals $\sqrt2+\ln(1+\sqrt2)$. In this time the ion travels 36 nm, a small part of a range of roughly 1 µm. Screening by the electrons of the solid weakens the repulsion, so for the assumed charge this depth is a low estimate. Once the bond has stretched this much, the results for $d=0.225$ nm no longer apply. Those for an aligned molecule usually fail earlier, because deflections by target atoms also drive the two atoms apart sideways. Aligned atoms pass the same targets, so only the difference between their deflections counts, and the offset grows more slowly than for independent atoms. An offset of about 0.01 nm, far less than the bond length, already changes the total stopping.

The model also omits electronic stopping, which is larger than nuclear stopping at this energy, as well as the crystal order of the targets and the later overlap of the two collision cascades. Cascade overlap can make molecular implants more damaging without any coherent addition of impulses, so extra damage alone is no evidence for the factor of four.
